# First moments of Franck-Condon absorption and emission bands of a defect: test program

```python
"""Franck-Condon first moments of a linearly coupled defect.

Result under test: with equal vibrational frequencies in the ground (g) and
excited (e) electronic states, the mean photon energies of the absorption and
emission lineshapes are E_ZPL + S*hw and E_ZPL - S*hw at every temperature,
so that they differ by 2*S*hw.
Symbols: hw phonon energy (eV), S Huang-Rhys factor, E_ZPL zero-phonon energy
(eV), dQ mass-weighted displacement of the excited minimum (kg^0.5 m),
x = Q*sqrt(omega/hbar) dimensionless coordinate, T temperature (K).
Method: both vibrational Hamiltonians are diagonalized on a grid, all squared
overlaps are formed, and the moments are explicit sums over spectral lines.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

KB = const.k / const.e                      # eV/K
E_ZPL, HW, S_MAIN = 4.2, 0.050, 10.0        # eV, eV, dimensionless
GAP = 6.0                                   # eV, rough band gap of AlN
BROAD = 0.8 * HW                            # eV, Gaussian standard deviation
SOFT = 0.9                                  # excited / ground frequency
MORSE_A = 0.05                              # Morse range parameter, per unit x
TEMPS = (10.0, 300.0, 600.0)
OMEGA = HW * const.e / const.hbar           # rad/s


def displacement(S):
    """Mass-weighted displacement in SI units."""
    return np.sqrt(2 * const.hbar * S / OMEGA)


def solve(pot_g, pot_e, S, dx=0.15):
    """Levels (eV), squared overlaps F[g, e] and photon energies (eV)."""
    x = np.arange(-16.0, 20.5, dx)
    shift = displacement(S) * np.sqrt(OMEGA / const.hbar)
    idx = np.arange(len(x))
    d = idx[:, None] - idx[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 6, (-1.0)**np.abs(d) / safe**2) / dx**2
    eg, ug = np.linalg.eigh(HW * (kin + np.diag(pot_g(x))))
    ee, ue = np.linalg.eigh(HW * (kin + np.diag(pot_e(x - shift))))
    overlap2 = (ug.T @ ue)**2
    photon = E_ZPL + ee[None, :] - eg[:, None]
    return eg, ee, overlap2, photon


def boltzmann(levels, T):
    p = np.exp(-(levels - levels[0]) / (KB * T))
    return p / p.sum()


def line_weights(system, T):
    eg, ee, F, _ = system
    return boltzmann(eg, T)[:, None] * F, boltzmann(ee, T)[None, :] * F


def mean(photon, weight, power=0):
    """Mean photon energy when the lineshape is multiplied by E**power."""
    w = weight * photon**power
    return (w * photon).sum() / w.sum()


def central(photon, weight, order):
    return (weight * (photon - mean(photon, weight))**order).sum()


def peak(photon, weight):
    """Maximum of the Gaussian-broadened lineshape."""
    keep = weight > 1e-13
    e, w, m = photon[keep], weight[keep], mean(photon, weight)
    res = minimize_scalar(
        lambda z: -(w * np.exp(-(z - e)**2 / (2 * BROAD**2))).sum(),
        bounds=(m - 1.5 * HW, m + 1.5 * HW), method="bounded",
        options={"xatol": 1e-8})
    return res.x


def coth(z):
    return 1 / np.tanh(z)


def harmonic(x):
    return x**2 / 2


def softer(x):
    return SOFT**2 * x**2 / 2


def morse(x):
    return (1 - np.exp(-MORSE_A * x))**2 / (2 * MORSE_A**2)


# First, second and third moments from line sums, for several S and T
worst = 0.0
for S in (1.0, 4.0, S_MAIN):
    system = solve(harmonic, harmonic, S)
    ph = system[3]
    for T in TEMPS + (1200.0,):
        wa, we = line_weights(system, T)
        var = S * HW**2 * coth(HW / (2 * KB * T))
        assert abs(wa.sum() - 1) < 1e-9 and abs(we.sum() - 1) < 1e-9
        err_a = abs(mean(ph, wa) - (E_ZPL + S * HW))
        err_e = abs(mean(ph, we) - (E_ZPL - S * HW))
        worst = max(worst, err_a, err_e)
        assert max(err_a, err_e) < 1e-7
        assert abs(central(ph, wa, 2) - var) < 1e-7
        assert abs(central(ph, we, 2) - var) < 1e-7
        assert abs(central(ph, wa, 3) - S * HW**3) < 1e-7
        assert abs(central(ph, we, 3) + S * HW**3) < 1e-7

main = solve(harmonic, harmonic, S_MAIN)
eg, ee, F, ph = main

# Overlaps from the lowest level follow the Poisson distribution
n = np.arange(30)
poisson = np.exp(-S_MAIN + n * np.log(S_MAIN) - gammaln(n + 1))
assert np.max(np.abs(F[0, :30] - poisson)) < 1e-9

# A non-thermal stationary mixture gives the same means
flat = np.zeros(len(eg))
flat[:6] = 1 / 6
flat_abs = mean(ph, flat[:, None] * F)
flat_em = mean(ph, flat[None, :] * F)
assert abs(flat_abs - (E_ZPL + S_MAIN * HW)) < 1e-7
assert abs(flat_em - (E_ZPL - S_MAIN * HW)) < 1e-7

dQ = displacement(S_MAIN)
unit = np.sqrt(const.atomic_mass) * const.angstrom
print(f"Inputs: E_ZPL = {E_ZPL:.2f} eV, phonon = {HW*1e3:.0f} meV, S = {S_MAIN:.0f}")
print(f"Angular frequency = {OMEGA:.4e} rad/s")
print(f"Displacement dQ = {dQ:.4e} kg^0.5 m = {dQ/unit:.3f} amu^0.5 angstrom")
print(f"Relaxation energy omega^2 dQ^2/2 = {OMEGA**2*dQ**2/2/const.e:.4f} eV")
print(f"Predicted difference 2 S hw = {2*S_MAIN*HW:.4f} eV")
print(f"Zero-phonon weight from lowest level = {F[0, 0]:.3e}")
print(f"Largest error of a mean, all S and T tested = {worst:.1e} eV")
print(f"Equal filling of 6 levels: means {flat_abs:.4f}, {flat_em:.4f} eV")
print("Line sums: T (K), mean abs, mean em, difference, sigma (eV)")
for T in TEMPS + (1200.0,):
    wa, we = line_weights(main, T)
    ma, me = mean(ph, wa), mean(ph, we)
    print(f"  {T:6.0f} {ma:.5f} {me:.5f} {ma-me:.5f} {np.sqrt(central(ph, wa, 2)):.4f}")

# Photon-energy weights in raw spectra
print("Shift of mean by weight E^k (meV): T (K), abs k=1, em k=3, em k=5")
raw = []
for T in TEMPS:
    wa, we = line_weights(main, T)
    var = S_MAIN * HW**2 * coth(HW / (2 * KB * T))
    shifts = []
    for w, k in ((wa, 1), (we, 3), (we, 5)):
        m = mean(ph, w)
        s = mean(ph, w, k) - m
        assert abs(s / (k * var / m) - 1) < 0.05   # leading order in sigma/M
        shifts.append(s)
    raw.append(mean(ph, wa, 1) - mean(ph, we, 3))
    print(f"  {T:6.0f} " + " ".join(f"{1e3*s:.2f}" for s in shifts))
print("Difference of means, raw k=1 and k=3 spectra (eV), 10/300/600 K:")
print("  " + " ".join(f"{r:.4f}" for r in raw))

# Peaks instead of means
print(f"Peaks, broadening {BROAD*1e3:.0f} meV: T (K), abs, em, separation, estimate (eV)")
for T in TEMPS:
    wa, we = line_weights(main, T)
    pa, pe = peak(ph, wa), peak(ph, we)
    var = S_MAIN * HW**2 * coth(HW / (2 * KB * T))
    estimate = 2 * S_MAIN * HW - S_MAIN * HW**3 / (var + BROAD**2)
    assert abs(pa - pe - estimate) < 0.1 * HW      # leading order in skewness
    assert pa - pe < 2 * S_MAIN * HW
    print(f"  {T:6.0f} {pa:.4f} {pe:.4f} {pa-pe:.4f} {estimate:.4f}")

# Unequal frequencies
soft = solve(harmonic, softer, S_MAIN)
print(f"Excited/ground frequency {SOFT:.2f}: T (K), mean abs, mean em, difference (eV)")
for T in TEMPS:
    wa, we = line_weights(soft, T)
    ma, me = mean(soft[3], wa), mean(soft[3], we)
    cg, ce = coth(HW / (2 * KB * T)), coth(SOFT * HW / (2 * KB * T))
    formula = HW * ((1 + SOFT**2) * S_MAIN + (SOFT**2 - 1) * (cg - ce / SOFT) / 4)
    assert abs(ma - me - formula) < 1e-7
    print(f"  {T:6.0f} {ma:.5f} {me:.5f} {ma-me:.5f}")

# Same Morse curve in both states
anh = solve(morse, morse, S_MAIN)
fine = solve(morse, morse, S_MAIN, dx=0.12)
print(f"Morse depth = {HW/(2*MORSE_A**2):.1f} eV, range parameter = {MORSE_A:.2f} per unit x")
print("Morse curves: T (K), mean abs, mean em, difference (eV)")
grid_shift = 0.0
for T in TEMPS:
    wa, we = line_weights(anh, T)
    ma, me = mean(anh[3], wa), mean(anh[3], we)
    fa, fe = line_weights(fine, T)
    grid_shift = max(grid_shift, abs(mean(fine[3], fa) - ma),
                     abs(mean(fine[3], fe) - me))
    moved = min(abs(ma - E_ZPL - S_MAIN * HW), abs(me - E_ZPL + S_MAIN * HW))
    assert abs(ma - me - 2 * S_MAIN * HW) < 0.5 * moved
    print(f"  {T:6.0f} {ma:.5f} {me:.5f} {ma-me:.5f}")
assert grid_shift < 1e-6
print(f"Largest grid shift of Morse means (step 0.15 to 0.12) = {grid_shift:.1e} eV")

# Absorption lines at or above the band edge
print(f"Absorption weight at or above rough AlN gap of {GAP:.1f} eV:")
for T in TEMPS:
    wa, _ = line_weights(main, T)
    tail = wa[ph > GAP - HW / 4].sum()
    assert tail < 1e-3
    print(f"  {T:6.0f} K: {tail:.1e}")

print("all good")
```

Printed output:

```
Inputs: E_ZPL = 4.20 eV, phonon = 50 meV, S = 10
Angular frequency = 7.5963e+13 rad/s
Displacement dQ = 5.2693e-24 kg^0.5 m = 1.293 amu^0.5 angstrom
Relaxation energy omega^2 dQ^2/2 = 0.5000 eV
Predicted difference 2 S hw = 1.0000 eV
Zero-phonon weight from lowest level = 4.540e-05
Largest error of a mean, all S and T tested = 6.2e-15 eV
Equal filling of 6 levels: means 4.7000, 3.7000 eV
Line sums: T (K), mean abs, mean em, difference, sigma (eV)
      10 4.70000 3.70000 1.00000 0.1581
     300 4.70000 3.70000 1.00000 0.1829
     600 4.70000 3.70000 1.00000 0.2359
    1200 4.70000 3.70000 1.00000 0.3247
Shift of mean by weight E^k (meV): T (K), abs k=1, em k=3, em k=5
      10 5.32 19.93 32.66
     300 7.12 26.72 43.89
     600 11.85 44.51 73.19
Difference of means, raw k=1 and k=3 spectra (eV), 10/300/600 K:
  0.9854 0.9804 0.9673
Peaks, broadening 40 meV: T (K), abs, em, separation, estimate (eV)
      10 4.6763 3.7237 0.9526 0.9530
     300 4.6818 3.7182 0.9636 0.9643
     600 4.6889 3.7111 0.9778 0.9782
Excited/ground frequency 0.90: T (K), mean abs, mean em, difference (eV)
      10 4.60263 3.69736 0.90526
     300 4.60182 3.69624 0.90558
     600 4.59971 3.69356 0.90615
Morse depth = 10.0 eV, range parameter = 0.05 per unit x
Morse curves: T (K), mean abs, mean em, difference (eV)
      10 4.82711 3.79902 1.02810
     300 4.82685 3.79919 1.02766
     600 4.82614 3.79964 1.02650
Largest grid shift of Morse means (step 0.15 to 0.12) = 5.3e-15 eV
Absorption weight at or above rough AlN gap of 6.0 eV:
      10 K: 1.7e-10
     300 K: 2.8e-09
     600 K: 3.8e-07
all good
```
